# Mean persistence ratio for hard spheres of unequal mass

## Conventions and result

Species 1 is followed through its collisions with species 2. Premises:

- The gas is dilute, and collisions are binary and elastic.
- The molecules are smooth hard spheres whose centres are a distance $d$ apart at contact.
- Velocities before collision are independent and Maxwellian, with zero mean and a common temperature $T$.

Notation:

- Masses: $m_0=m_1+m_2$, $M_1=m_1/m_0$, $M_2=m_2/m_0$, $\mu=m_1m_2/m_0$.
- Velocities: $\mathbf c_1,\mathbf c_2$ before collision, and a prime after it.
- Relative velocity: $\mathbf g=\mathbf c_1-\mathbf c_2$, with $g=|\mathbf g|$.
- Centre-of-mass velocity: $\mathbf G=M_1\mathbf c_1+M_2\mathbf c_2$.

The persistence ratio of one collision is the component of $\mathbf c_1'$ along $\mathbf c_1$, divided by $c_1$. Its mean over all 1–2 collisions is

$$\omega_{12}=\left\langle\frac{\mathbf c_1\cdot\mathbf c_1'}{c_1^2}\right\rangle_{\rm coll}.$$

The result to be derived is

$$\boxed{\;\omega_{12}=\frac{M_1}{2}+\frac{M_1^2}{2\sqrt{M_2}}\,\ln\frac{1+\sqrt{M_2}}{\sqrt{M_1}}\;}$$

## Common step: one collision

Momentum conservation gives $\mathbf c_1'=\mathbf G+M_2\mathbf g'$, and energy conservation gives $|\mathbf g'|=g$.

Let the impact parameter be $\beta d$ with $0\le\beta\le1$. Specular reflection at contact gives a deflection angle $\chi$ with $\beta=\cos(\chi/2)$, so $\cos\chi=2\beta^2-1$. Impact parameters are distributed as $2\beta\,d\beta$, hence

$$\langle\cos\chi\rangle=\int_0^1(2\beta^2-1)\,2\beta\,d\beta=0 .$$

The component of $\mathbf g'$ along $\mathbf g$ averages to zero. The transverse component averages to zero over azimuth. At fixed initial velocities, therefore,

$$\overline{\mathbf c_1'}=\mathbf G=M_1\mathbf c_1+M_2\mathbf c_2 .$$

The collision cross-section is $\pi d^2$, so the collision rate of a velocity pair is proportional to $g$. Each collision average below carries this weight.

## Derivation A: fix the speed of molecule 1, then average

**Scaled velocities.** Put $\mathbf x=\mathbf c_1\sqrt{m_2/2kT}$ and $\mathbf y=\mathbf c_2\sqrt{m_2/2kT}$. The density of $\mathbf y$ is $\pi^{-3/2}e^{-y^2}$. The density of $\mathbf x$ is proportional to $e^{-ax^2}$ with $a=m_1/m_2=M_1/M_2$.

Define the scaled mean relative speed seen by molecule 1:

$$N(x)=\pi^{-3/2}\int|\mathbf x-\mathbf y|\,e^{-y^2}\,d^3y .$$

**Mean partner velocity.** Since $\mathbf y\,e^{-y^2}=-\tfrac12\nabla_y e^{-y^2}$, integration by parts gives

$$\pi^{-3/2}\int\mathbf y\,|\mathbf x-\mathbf y|\,e^{-y^2}d^3y=\frac{\pi^{-3/2}}2\int e^{-y^2}\,\nabla_y|\mathbf x-\mathbf y|\,d^3y=-\frac12\nabla_xN=-\frac{N'(x)}{2}\,\frac{\mathbf x}{x}.$$

The surface term vanishes through the Gaussian. Division by $N$ gives the mean partner velocity per collision. Inserted in $\overline{\mathbf c_1'}$, it yields the persistence at fixed speed:

$$\omega_{12}(x)=M_1-M_2\,\frac{N'(x)}{2xN(x)} .$$

**The function $N'$.** The average of $|\mathbf x-\mathbf y|$ over directions is $x+y^2/(3x)$ for $y<x$ and $y+x^2/(3y)$ for $y>x$. The two forms agree at $y=x$, so differentiation leaves no boundary term:

$$N'(x)=\frac4{\sqrt\pi}\left[\int_0^x y^2e^{-y^2}\Big(1-\frac{y^2}{3x^2}\Big)dy+\frac{2x}3\int_x^\infty y\,e^{-y^2}dy\right].$$

With $A=\int_0^x y^2e^{-y^2}dy=\tfrac{\sqrt\pi}4\,{\rm erf}\,x-\tfrac x2e^{-x^2}$ and $\int_0^x y^4e^{-y^2}dy=\tfrac32A-\tfrac{x^3}2e^{-x^2}$, the bracket is $A\,(1-\tfrac1{2x^2})+\tfrac x2e^{-x^2}$. Thus

$$N'(x)=\Big(1-\frac1{2x^2}\Big){\rm erf}\,x+\frac{e^{-x^2}}{\sqrt\pi\,x}.$$

**Slow and fast molecules.** Both integrands in $N'$ are positive, so $N'>0$ and $N(x)>N(0)=2/\sqrt\pi$ for $x>0$.

For $r=y/x<1$, $r-r^3/3<2/3$, which means $1-y^2/(3x^2)<2x/(3y)$. Replacing the first integrand accordingly gives $N'<4x/(3\sqrt\pi)$. Together these give

$$0<\frac{N'}{2xN}<\frac13,\qquad M_1-\frac{M_2}3<\omega_{12}(x)<M_1 .$$

The lower bound is reached as $x\to0$, where $N'\to4x/(3\sqrt\pi)$ and $N\to2/\sqrt\pi$. The upper bound is reached as $x\to\infty$, because $N'\le1$ and $N\ge x$.

**Average over speeds.** Collisions of molecules with speed $x$ occur in proportion to $x^2e^{-ax^2}N(x)\,dx$. Hence

$$\omega_{12}=M_1-\frac{M_2}2\,\frac KD,\qquad K=\int_0^\infty x\,e^{-ax^2}N'\,dx,\qquad D=\int_0^\infty x^2e^{-ax^2}N\,dx .$$

*Integral $D$.* The difference $\mathbf x-\mathbf y$ is Gaussian, with variance $\tfrac12(1+1/a)$ per component. Its mean magnitude is $\tfrac2{\sqrt\pi}\sqrt{(1+a)/a}$. Since $\int_0^\infty x^2e^{-ax^2}dx=\sqrt\pi/(4a^{3/2})$,

$$D=\frac{\sqrt{1+a}}{2a^2}.$$

*Integral $K$.* Three pieces are needed. By parts,

$$\int_0^\infty x\,e^{-ax^2}{\rm erf}\,x\,dx=\frac1{2a\sqrt{1+a}} .$$

Next, let $L(a)=\int_0^\infty e^{-ax^2}\,{\rm erf}\,x\,dx/x$. Its derivative is minus the first piece, and it vanishes as $a\to\infty$. These two conditions are met by

$$L(a)=\ln\frac{1+\sqrt{1+a}}{\sqrt a}.$$

The third piece is $\pi^{-1/2}\int_0^\infty e^{-(1+a)x^2}dx=1/(2\sqrt{1+a})$. The sum is

$$K=\frac1{2a\sqrt{1+a}}-\frac L2+\frac1{2\sqrt{1+a}}=\frac{\sqrt{1+a}}{2a}-\frac L2 .$$

Therefore

$$\omega_{12}=M_1-\frac{M_2}2\left[a-\frac{a^2L(a)}{\sqrt{1+a}}\right].$$

With $a=M_1/M_2$ and $1+a=1/M_2$, the first term in the bracket contributes $-M_1/2$. The second contributes $+M_1^2L/(2\sqrt{M_2})$, with $L=\ln[(1+\sqrt{M_2})/\sqrt{M_1}]$. This is the boxed result.

## Derivation B: centre-of-mass variables and one angle

**Separation.** The kinetic energy of a pair is $\tfrac12m_0G^2+\tfrac12\mu g^2$. Put $\mathbf U=\mathbf G\sqrt{m_0/2kT}$ and $\mathbf V=\mathbf g\sqrt{\mu/2kT}$. Their joint density is proportional to $e^{-U^2-V^2}$.

Write $q=\sqrt{M_1}$, $p=\sqrt{M_2}$ and $\kappa=p/q$, so that $q^2+p^2=1$. From $\mathbf c_1=\mathbf G+M_2\mathbf g$ it follows that $\mathbf c_1\propto\mathbf U+\kappa\mathbf V$. The common step then gives

$$\omega_{12}=\left\langle\frac{\mathbf U\cdot(\mathbf U+\kappa\mathbf V)}{|\mathbf U+\kappa\mathbf V|^2}\right\rangle_{\rm coll}=\frac12+\left\langle\frac{U^2-\kappa^2V^2}{2|\mathbf U+\kappa\mathbf V|^2}\right\rangle_{\rm coll},$$

because $2\,\mathbf U\cdot(\mathbf U+\kappa\mathbf V)=|\mathbf U+\kappa\mathbf V|^2+U^2-\kappa^2V^2$.

**Angle between $\mathbf U$ and $\mathbf V$.** All relative directions are equally weighted, and

$$\frac12\int_{-1}^1\frac{du}{U^2+\kappa^2V^2+2\kappa UVu}=\frac1{2\kappa UV}\ln\left|\frac{U+\kappa V}{U-\kappa V}\right| .$$

**Polar variables.** The remaining weight is $U^2V^3e^{-U^2-V^2}dU\,dV$, where one factor $V$ comes from the collision rate. Put $U=\rho\cos\theta$ and $V=\rho\sin\theta$. The averaged quantity depends on $\theta$ alone, so the $\rho$ integrals cancel. The normalisation is $\int_0^{\pi/2}\cos^2\theta\sin^3\theta\,d\theta=2/15$. With $s=\sin\theta$ and $\cos^2\theta-\kappa^2\sin^2\theta=1-s^2/q^2$,

$$\omega_{12}=\frac12+\frac{15}{8\kappa}\,I,\qquad I=\int_0^1s^2\Big(1-\frac{s^2}{q^2}\Big)\Lambda\,ds,\qquad\Lambda=\ln\left|\frac{\cos\theta+\kappa\sin\theta}{\cos\theta-\kappa\sin\theta}\right| .$$

**Integration by parts.** $\Lambda$ vanishes at $\theta=0$ and $\theta=\pi/2$, and diverges logarithmically at $s=q$. Choose the antiderivative of the polynomial that vanishes at $s=q$:

$$P(s)=\frac{s^3}3-\frac{s^5}{5q^2}-\frac{2q^3}{15}.$$

Since $P'(q)=0$ too, $P\Lambda\to0$ on both sides of $s=q$, and no boundary term survives. With $d\Lambda/d\theta=2\kappa/(1-s^2/q^2)$,

$$I=-2\kappa\int_0^{\pi/2}\frac{P(s)}{1-s^2/q^2}\,d\theta .$$

Polynomial division gives

$$\frac{P(s)}{1-s^2/q^2}=\frac{5q^2s^3-3s^5-2q^5}{15\,(q^2-s^2)}=\frac1{15}\left[3s^3-2q^2s-\frac{2q^4}{q+s}\right].$$

Using $\int_0^{\pi/2}\sin\theta\,d\theta=1$ and $\int_0^{\pi/2}\sin^3\theta\,d\theta=2/3$,

$$I=\frac{4\kappa}{15}\left[q^2-1+q^4J\right],\qquad J=\int_0^{\pi/2}\frac{d\theta}{q+\sin\theta}.$$

Hence

$$\omega_{12}=\frac{M_1}2+\frac{M_1^2}2\,J .$$

**Last integral.** Put $\tau=\tan(\theta/2)$ and then $z=1+q\tau$:

$$J=\int_0^1\frac{2q\,d\tau}{(1+q\tau)^2-p^2}=\frac1p\left[\ln\frac{z-p}{z+p}\right]_1^{1+q}=\frac1p\ln\frac{(1+q-p)(1+p)}{(1+q+p)(1-p)} .$$

From $q^2=1-p^2$, $(1+q-p)(1+p)=q(1+q+p)$. The argument of the logarithm reduces to $q/(1-p)=(1+p)/q$, so

$$J=\frac1{\sqrt{M_2}}\ln\frac{1+\sqrt{M_2}}{\sqrt{M_1}},$$

and the boxed result follows again.

## Near full persistence: tungsten atoms in hydrogen

Since $\ln[(1+p)/\sqrt{1-p^2}]={\rm artanh}\,p=p+p^3/3+p^5/5+\dots$, the result for a light partner is

$$\omega_{12}=1-\frac43M_2+\frac4{15}M_2^2+O(M_2^3).$$

The slow-molecule value $M_1-M_2/3$ equals $1-\tfrac43M_2$. The mean therefore exceeds it by a term of second order in $M_2$.

Take W atoms ($m_1=$ 183.84 amu) in H$_2$ process gas ($m_2=$ 2.016 amu), modelled as hard spheres at a common temperature. Then $M_2=$ 0.0108 and $1-\omega_{12}=$ 0.0144. The table adds equal masses and the reversed pair under the same premises.

| Molecule 1 / partner 2 | slow, $M_1-M_2/3$ | mean, $\omega_{12}$ | fast, $M_1$ |
|---|---|---|---|
| W / H$_2$ | 0.98554 | 0.98557 | 0.98915 |
| equal masses | 0.33333 | 0.40581 | 0.50000 |
| H$_2$ / W | -0.31887 | 0.00560 | 0.01085 |

For equal masses the mean is 0.406, between $1/3$ for slow and $1/2$ for fast molecules. The negative entry means that a slow H$_2$ molecule is, on average, reversed by a W atom.

## What each route assumes

**Both routes** use a cross-section independent of $g$ and a scattered relative velocity of zero mean. Both also use independent velocities before collision. The diameter $d$ cancels.

Both average the ratio $\mathbf c_1\cdot\mathbf c_1'/c_1^2$ itself. The ratio of separate averages is another quantity. With $\langle U^2\rangle_{\rm coll}=3/2$ and $\langle V^2\rangle_{\rm coll}=2$, it is

$$\frac{\langle\mathbf c_1\cdot\mathbf c_1'\rangle_{\rm coll}}{\langle c_1^2\rangle_{\rm coll}}=\frac{\langle U^2\rangle_{\rm coll}}{\langle U^2\rangle_{\rm coll}+\kappa^2\langle V^2\rangle_{\rm coll}}=\frac{3M_1}{3M_1+4M_2},$$

which for equal masses is 0.429, not 0.406.

**Route A** needs Maxwellian partners for the integration by parts. The distribution of species 1 enters in the last average. If species 1 is Maxwellian at $T_1$ and species 2 at $T_2$, scale with $T_2$ and set $a=m_1T_2/(m_2T_1)$. The formula with $L(a)$ then holds with $M_1$ and $M_2$ unchanged. The boxed form requires $T_1=T_2$.

**Route B** needs equal temperatures from the start. Otherwise the exponent contains the cross term $-(\mu/k)(1/T_1-1/T_2)\,\mathbf G\cdot\mathbf g$, and relative directions are no longer equally weighted. In return, it uses the Gaussian form nowhere else. Any joint velocity density that depends on the total kinetic energy of the pair alone, with convergent $\rho$ integrals, gives the same $\omega_{12}$.